# Why hydrogen aids Mg doping of GaN and must then leave: a numerical check

```python
"""Why hydrogen during growth helps Mg doping of GaN, and why it must leave.

Result under test: at fixed Mg and N reservoirs, H+ raises the Fermi level EF,
which raises Mg- and lowers nitrogen vacancies V+ and V3+. Removing H while
Mg and V stay frozen then leaves active acceptors.
Densities are in cm^-3, energies in eV, temperatures in K, pressures in Torr.
EF is measured from the valence-band edge. K is the Mg-H pairing constant.
All defect energies are rough model inputs in the regime of GaN.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

KB = C.k / C.e
TORR = C.atm / 760.0
T_GROW, T_ANNEAL, T_ROOM = 1300.0, 1000.0, 300.0
P_GROW, P_ANNEAL = 200.0, 1e-6
SITES = 4.4e22             # Ga sites; four hydrogen bond sites per Ga
GAP_GROW = 2.8
MASS_H, MASS_E = 1.5, 0.2
E_MG, E_VAC = 1.6, 0.7     # formation energies of Mg- and V+ at EF = 0
V_LEVEL = 0.5              # V(3+/+) level
E_HYD = -0.7               # H+ at EF = 0, relative to half H2 at 0 K
E_BIND, E_ACC = 0.7, 0.2
EPS_R = 9.5
COUL = C.e / (4 * np.pi * C.epsilon_0 * EPS_R) * 1e9   # eV nm
D0_H, E_MIG = 1e-3, 0.7    # hydrogen diffusion, cm^2/s and eV
THICK = 5e-5               # film thickness, cm


def band_density(mass, T):
    return 2e-6 * (2*np.pi*mass*C.m_e*C.k*T / C.h**2)**1.5


def hydrogen_energy(T, P):
    """Formation energy of H+ at EF = 0 in contact with ideal H2 gas."""
    wave = C.h / np.sqrt(2*np.pi*2*C.m_p*C.k*T)
    inertia = 0.5 * C.m_p * (0.74e-10)**2
    rot = T * 2*inertia*C.k / C.hbar**2 / 2
    mu = 0.5*KB*T*np.log(P*TORR/(C.k*T) * wave**3 / rot)
    return E_HYD - mu


def hydrogen_amp(T, P):
    if P == 0:
        return 0.0
    return 4*SITES*np.exp(-hydrogen_energy(T, P)/(KB*T))


def pair_constant(T):
    return np.exp(E_BIND/(KB*T)) / SITES


CHARGE = np.array([1, -1, -1, 1, 1, 3])  # hole, electron, Mg-, H+, V+, V3+


def growth(P, e_mg=E_MG, e_vac=E_VAC, level=V_LEVEL, shift=0.0):
    """Full equilibrium; shift is an optional ionic screening energy."""
    kT = KB*T_GROW
    amp = np.array([
        band_density(MASS_H, T_GROW),
        band_density(MASS_E, T_GROW)*np.exp(-GAP_GROW/kT),
        SITES*np.exp(-e_mg/kT),
        hydrogen_amp(T_GROW, P),
        SITES*np.exp(-e_vac/kT),
        SITES*np.exp(-(e_vac-2*level)/kT)])

    def dens(ef):
        return amp*np.exp((-CHARGE*ef + CHARGE**2*shift)/kT)

    ef = brentq(lambda z: CHARGE @ dens(z), -0.5, 2.5, xtol=1e-14)
    c = dens(ef)
    mg0 = 4*np.exp(E_ACC/kT)*amp[2]
    pair = pair_constant(T_GROW)*amp[2]*amp[3]
    return dict(ef=ef, c=c, amp=amp, p=c[0], n=c[1], mg=c[2], hyd=c[3],
                v1=c[4], v3=c[5], V=c[4]+c[5], mg0=mg0, pair=pair,
                M=c[2]+mg0+pair, H=c[3]+pair)


def vacancy_charge(ef, T):
    ratio = np.exp(2*(V_LEVEL-ef)/(KB*T))
    return (1+3*ratio)/(1+ratio)


def sealed(T, M, V, H, e_acc=E_ACC):
    """Equilibrium with the totals of Mg, vacancies and hydrogen frozen."""
    K, nv = pair_constant(T), band_density(MASS_H, T)

    def parts(ef):
        p = nv*np.exp(-ef/(KB*T))
        s = 1 + 4*np.exp(e_acc/(KB*T))*p/nv
        b = s + K*(H-M)
        root = np.sqrt(b*b + 4*K*s*M)
        m = 2*M/(b+root) if b > 0 else (root-b)/(2*K*s)
        return p, m, H/(1+K*m)

    def charge(ef):
        p, m, i = parts(ef)
        return p + i + vacancy_charge(ef, T)*V - m

    ef = brentq(charge, -0.1, 2.5, xtol=1e-14)
    p, m, i = parts(ef)
    return dict(ef=ef, p=p, mg=m, hyd=i)


def vented(T, P, M, V):
    """Mg and vacancies frozen; hydrogen in equilibrium with H2 gas."""
    K, nv, h = pair_constant(T), band_density(MASS_H, T), hydrogen_amp(T, P)

    def parts(ef):
        x = np.exp(ef/(KB*T))
        p, i = nv/x, h/x
        m = M/(1 + 4*np.exp(E_ACC/(KB*T))*p/nv + K*i)
        return p, m, i

    def charge(ef):
        p, m, i = parts(ef)
        return p + i + vacancy_charge(ef, T)*V - m

    ef = brentq(charge, -0.5, 2.5, xtol=1e-14)
    p, m, i = parts(ef)
    return dict(p=p, mg=m, hyd=i, H=i*(1+K*m))


# Direct free-energy minimization, without a Fermi level or mass action
def minimized(P):
    kT, unit = KB*T_GROW, 1e18
    e_h = hydrogen_energy(T_GROW, P)
    energy = np.array([0, e_h, E_VAC, E_VAC-2*V_LEVEL,
                       E_MG+e_h-E_BIND, E_MG-E_ACC])
    states = np.array([band_density(MASS_H, T_GROW), 4*SITES, SITES,
                       SITES, 4*SITES, 4*SITES])/unit
    q = np.array([1, 1, 1, 3, 0, 0])

    def free(u):
        c = np.exp(u)
        m = q @ c
        ions = c @ (energy/kT + np.log(c/states) - 1)
        return ions + m*(E_MG/kT + np.log(m*unit/SITES) - 1)

    u = np.zeros(6)
    for _ in range(4):
        u = minimize(free, u, method="BFGS", jac="3-point",
                     options=dict(gtol=1e-7)).x
    c = np.exp(u)*unit
    return np.append(c, q @ c)


for pressure in (1e-2, P_GROW):
    g = growth(pressure)
    direct = minimized(pressure)
    root = [g[k] for k in ("p", "hyd", "v1", "v3", "pair", "mg0", "mg")]
    assert np.allclose(direct, root, rtol=2e-3, atol=0)
    # growth charge balance, evaluated on the minimized densities
    p, i, v1, v3, pair, mg0, mg = direct
    net = (mg+mg0+pair) - (i+pair) - v1 - 3*v3
    assert np.isclose(net, g["p"]+g["mg0"]-g["n"], rtol=5e-3)

# Explicit lattice count of Mg-H pairs against mass action
N, m_count, h_count = 200000, 400, 400
j = np.arange(0, 401)


def log_choose(a, b):
    return gammaln(a+1) - gammaln(b+1) - gammaln(a-b+1)


lw = (log_choose(m_count, j) + j*np.log(4) + j*E_BIND/(KB*T_GROW)
      + log_choose(4*N-4*m_count, h_count-j))
weight = np.exp(lw-lw.max())
pairs_sum = (j @ weight)/weight.sum()
k_lat = pair_constant(T_GROW)*SITES/N
pairs_law = brentq(lambda y: k_lat*(m_count-y)*(h_count-y)-y, 0, 400)
assert np.isclose(pairs_sum, pairs_law, rtol=0.01)

# Fermi-level lever by finite differences
for pressure in (1e-4, 1e-1, P_GROW):
    d = 1e-3
    slope = (growth(pressure*np.exp(d))["ef"]
             - growth(pressure*np.exp(-d))["ef"])/(2*KB*T_GROW*d/2)
    g = growth(pressure)
    lever = g["hyd"]/(CHARGE**2 @ g["c"])
    assert np.isclose(slope, lever, rtol=1e-4)

# Square-root law when every donor is singly charged
for pressure in (0.0, 1e-2, P_GROW):
    g = growth(pressure, level=-9)
    a = g["amp"]
    law = a[2]*np.sqrt((a[0]+a[3]+a[4])/(a[1]+a[2]))
    assert np.isclose(g["mg"], law, rtol=1e-8)

dry, wet = growth(0.0), growth(P_GROW)
assert wet["M"] > dry["M"] and wet["V"] < dry["V"]
assert wet["p"] < dry["p"]
exponent = (np.log(growth(P_GROW*1.01)["mg"]/growth(P_GROW/1.01)["mg"])
            / (2*np.log(1.01)))
assert 0.2 < exponent < 0.25
no_vac_gain = (growth(P_GROW, e_vac=9)["mg"]/growth(0, e_vac=9)["mg"])
assert no_vac_gain > 1

# Film histories
M, V = wet["M"], wet["V"]
cooled = vented(T_ANNEAL, P_GROW, M, V)
annealed = vented(T_ANNEAL, P_ANNEAL, M, V)
poor = vented(T_ANNEAL, 1e-3, M, V)
check = sealed(T_ANNEAL, M, V, annealed["H"])
assert np.isclose(check["p"], annealed["p"], rtol=1e-6)


def room_holes(M, V, H, e_acc=E_ACC):
    return sealed(T_ROOM, M, V, H, e_acc)["p"]


holes_dry = room_holes(dry["M"], dry["V"], 0.0)
holes_kept = room_holes(M, V, wet["H"])
holes_cooled = room_holes(M, V, cooled["H"])
holes_annealed = room_holes(M, V, annealed["H"])
holes_poor = room_holes(M, V, poor["H"])
holes_free = room_holes(M, V, 0.0)
assert holes_annealed > 3*max(holes_dry, holes_kept, holes_cooled)
phi = band_density(MASS_H, T_ROOM)/4*np.exp(-E_ACC/(KB*T_ROOM))
b = 3*V + phi
net_acc = M - annealed["H"] - 3*V
holes_formula = (-b + np.sqrt(b*b + 4*phi*net_acc))/2
assert np.isclose(holes_formula, holes_annealed, rtol=0.01)


# Capture of H+ by Mg-; release follows from detailed balance
def diffusivity(T):
    return D0_H*np.exp(-E_MIG/(KB*T))


def capture(T):
    return 4*np.pi*(COUL/(KB*T)*1e-7)*diffusivity(T)


unit = 1e18
Ms, Hs = M/unit, cooled["H"]/unit


def pair_rate(t, y):
    T = T_ANNEAL - t       # cooling at 1 K/s
    back = y/(pair_constant(T)*unit)
    return capture(T)*unit*((Ms-y)*(Hs-y) - back)


k_hot = pair_constant(T_ANNEAL)*unit
y0 = brentq(lambda y: k_hot*(Ms-y)*(Hs-y)-y, 0, min(Ms, Hs))
cooling = solve_ivp(pair_rate, (0, T_ANNEAL-T_ROOM), [y0],
                    method="Radau", rtol=1e-6, atol=1e-7)
assert cooling.success
paired_hot, paired_cold = y0/Hs, cooling.y[0, -1]/Hs
assert paired_cold > 0.98 and paired_hot < 0.9

# Slowest escape mode with explicit diffusion, capture and release
hot = sealed(T_ANNEAL, M, V, cooled["H"])
cap_rate = capture(T_ANNEAL)*hot["mg"]
release = capture(T_ANNEAL)/pair_constant(T_ANNEAL)
free_part = release/(release+cap_rate)
cells = 80
lap = (np.diag(-2*np.ones(cells)) + np.diag(np.ones(cells-1), 1)
       + np.diag(np.ones(cells-1), -1))
lap[0, 0], lap[-1, -1] = -1, -3
lap *= diffusivity(T_ANNEAL)/(THICK/cells)**2
eye = np.eye(cells)
operator = np.block([[lap-cap_rate*eye, release*eye],
                     [cap_rate*eye, -release*eye]])
escape_num = -1/np.linalg.eigvals(operator).real.max()
escape = 4*THICK**2/(np.pi**2*free_part*diffusivity(T_ANNEAL))
assert np.isclose(escape_num, escape, rtol=0.01)

# Mg supply fixed at the value of the film grown without hydrogen
e_fix = brentq(lambda e: growth(P_GROW, e_mg=e)["M"]-dry["M"], 1.4, 2.5)
fixed = growth(P_GROW, e_mg=e_fix)
assert fixed["V"] < dry["V"]
holes_fixed = room_holes(fixed["M"], fixed["V"], 0.0)


# Sizes of neglected effects
def screening(g):
    strength = (CHARGE**2 @ g["c"])*1e-21
    length = 1/np.sqrt(4*np.pi*COUL/(KB*T_GROW)*strength)
    return COUL/(2*(length+0.3))   # 0.3 nm closest approach


s_dry, s_wet = screening(dry), screening(wet)
dry_s, wet_s = growth(0, shift=s_dry), growth(P_GROW, shift=s_wet)
ionized = (holes_annealed+3*V)*1e-21
lowering = COUL*ionized**(1/3)
holes_low = room_holes(M, V, annealed["H"], E_ACC-lowering)
degeneracy = dry["p"]/band_density(MASS_H, T_GROW)/2**1.5
hops = 1e13*np.exp(-2.6/(KB*T_ANNEAL))*600
vac_path = 0.32*np.sqrt(hops)

print(f"Inputs: growth {T_GROW:.0f} K, anneal {T_ANNEAL:.0f} K, "
      f"room {T_ROOM:.0f} K")
print(f"H2 pressure: growth {P_GROW:.0f}, anneal {P_ANNEAL:.0e} Torr")
print(f"Formation energy at EF=0: Mg- {E_MG}, V+ {E_VAC} eV")
print(f"H+ energy at EF=0: {E_HYD} (0 K reference), "
      f"{hydrogen_energy(T_GROW, P_GROW):.3f} (growth gas) eV")
print(f"V(3+/+) {V_LEVEL}, pair binding {E_BIND}, acceptor {E_ACC} eV")
print(f"Ga sites {SITES:.1e} cm^-3; growth gap {GAP_GROW} eV")
print(f"Masses: hole {MASS_H}, electron {MASS_E} m_e; permittivity {EPS_R}")
print(f"H diffusion: D0 {D0_H:.0e} cm^2/s, barrier {E_MIG} eV; "
      f"film {THICK*1e7:.0f} nm")
print(f"Growth kT {KB*T_GROW:.4f} eV; K {pair_constant(T_GROW):.3e} cm^3")
a = wet["amp"]
print(f"Amplitudes: Nv {a[0]:.3e}, A {a[2]:.3e}, h {a[3]:.3e} cm^-3")
print(f"Amplitudes: v(V+) {a[4]:.3e}, V3+ {a[5]:.3e} cm^-3")
for name, g in (("without H2", dry), ("with H2", wet)):
    print(f"Growth {name}: EF {g['ef']:.3f} eV, holes {g['p']:.3e} cm^-3")
    print(f"  Mg- {g['mg']:.3e}, Mg0 {g['mg0']:.3e}, "
          f"MgH {g['pair']:.3e} cm^-3")
    print(f"  H+ {g['hyd']:.3e}, V+ {g['v1']:.3e}, V3+ {g['v3']:.3e} cm^-3")
    print(f"  total Mg {g['M']:.3e}, H {g['H']:.3e}, V {g['V']:.3e} cm^-3")
print(f"Mg total gain {M/dry['M']:.2f}; vacancy reduction "
      f"{dry['V']/V:.2f} (ratios)")
print(f"Mg gain parts: Fermi level {wet['mg']-dry['mg']:.3e}, "
      f"pairs {wet['pair']:.3e} cm^-3")
print(f"Lever dEF/dmu_H {lever:.3f}; Mg- pressure exponent {exponent:.3f}")
print(f"Mg- gain: with vacancies {wet['mg']/dry['mg']:.2f}, "
      f"without {no_vac_gain:.2f} (ratios)")
print(f"Lattice pairs: direct {pairs_sum:.2f}, mass action {pairs_law:.2f}")
print(f"H after 1000 K contact with 200 Torr H2: {cooled['H']:.3e} cm^-3")
print(f"H after anneal at 1e-3 Torr H2: {poor['H']:.3e} cm^-3")
print(f"H after anneal at 1e-6 Torr H2: {annealed['H']:.3e} cm^-3")
print(f"Residual H/Mg: {100*annealed['H']/M:.2f} %")
print(f"300 K holes, grown without H2: {holes_dry:.3e} cm^-3")
print(f"300 K holes, growth H all kept: {holes_kept:.3e} cm^-3")
print(f"300 K holes, cooled in H2: {holes_cooled:.3e} cm^-3")
print(f"300 K holes, 1e-3 Torr anneal: {holes_poor:.3e} cm^-3")
print(f"300 K holes, 1e-6 Torr anneal: {holes_annealed:.3e} cm^-3")
print(f"300 K holes, all H removed: {holes_free:.3e} cm^-3")
print(f"300 K hole formula: {holes_formula:.3e} cm^-3; "
      f"gain over no-H2 film {holes_annealed/holes_dry:.1f}")
print(f"Sealed film, H paired: {100*paired_hot:.1f} % at 1000 K, "
      f"{100*paired_cold:.2f} % after cooling")
print(f"Pair lifetime at 1000 K {1/release:.2e} s; free H part "
      f"{free_part:.3f}")
print(f"Bulk escape time: formula {escape:.3e}, operator {escape_num:.3e} s")
print(f"Fixed Mg supply with H2: Mg {fixed['M']:.3e}, "
      f"V {fixed['V']:.3e} cm^-3")
print(f"Fixed Mg supply, H removed: 300 K holes {holes_fixed:.3e} cm^-3")
for energy in (0.6, 0.8):
    d, w = growth(0, e_vac=energy), growth(P_GROW, e_vac=energy)
    pd, pw = room_holes(d["M"], d["V"], 0), room_holes(w["M"], w["V"], 0)
    print(f"V+ energy {energy} eV: Mg gain {w['M']/d['M']:.2f}; "
          f"holes {pd:.2e} to {pw:.2e} cm^-3")
print(f"Ionic screening energy: no H2 {s_dry:.3f}, H2 {s_wet:.3f} eV")
print(f"First-order screened Mg: no H2 {dry_s['M']:.2e}, "
      f"H2 {wet_s['M']:.2e} cm^-3")
print(f"Acceptor lowering {lowering:.3f} eV; holes then "
      f"{holes_low:.2e} cm^-3")
print(f"Growth hole degeneracy correction {100*degeneracy:.2f} %")
print(f"V3+ path in 600 s at 1000 K (2.6 eV barrier): {vac_path:.1f} nm")
print("success")
```

Output:

```
Inputs: growth 1300 K, anneal 1000 K, room 300 K
H2 pressure: growth 200, anneal 1e-06 Torr
Formation energy at EF=0: Mg- 1.6, V+ 0.7 eV
H+ energy at EF=0: -0.7 (0 K reference), 0.344 (growth gas) eV
V(3+/+) 0.5, pair binding 0.7, acceptor 0.2 eV
Ga sites 4.4e+22 cm^-3; growth gap 2.8 eV
Masses: hole 1.5, electron 0.2 m_e; permittivity 9.5
H diffusion: D0 1e-03 cm^2/s, barrier 0.7 eV; film 500 nm
Growth kT 0.1120 eV; K 1.176e-20 cm^3
Amplitudes: Nv 4.159e+20, A 2.758e+16, h 8.133e+21 cm^-3
Amplitudes: v(V+) 8.506e+19, V3+ 6.404e+23 cm^-3
Growth without H2: EF 0.559 eV, holes 2.842e+18 cm^-3
  Mg- 4.036e+18, Mg0 6.577e+17, MgH 0.000e+00 cm^-3
  H+ 0.000e+00, V+ 5.813e+17, V3+ 2.044e+17 cm^-3
  total Mg 4.694e+18, H 0.000e+00, V 7.857e+17 cm^-3
Growth with H2: EF 0.709 eV, holes 7.430e+17 cm^-3
  Mg- 1.544e+19, Mg0 6.577e+17, MgH 2.637e+18 cm^-3
  H+ 1.453e+19, V+ 1.520e+17, V3+ 3.653e+15 cm^-3
  total Mg 1.873e+19, H 1.717e+19, V 1.556e+17 cm^-3
Mg total gain 3.99; vacancy reduction 5.05 (ratios)
Mg gain parts: Fermi level 1.140e+19, pairs 2.637e+18 cm^-3
Lever dEF/dmu_H 0.470; Mg- pressure exponent 0.235
Mg- gain: with vacancies 3.82, without 4.53 (ratios)
Lattice pairs: direct 155.35, mass action 155.11
H after 1000 K contact with 200 Torr H2: 1.849e+19 cm^-3
H after anneal at 1e-3 Torr H2: 5.992e+18 cm^-3
H after anneal at 1e-6 Torr H2: 2.805e+17 cm^-3
Residual H/Mg: 1.50 %
300 K holes, grown without H2: 4.969e+15 cm^-3
300 K holes, growth H all kept: 1.142e+16 cm^-3
300 K holes, cooled in H2: 1.144e+11 cm^-3
300 K holes, 1e-3 Torr anneal: 1.067e+17 cm^-3
300 K holes, 1e-6 Torr anneal: 1.464e+17 cm^-3
300 K holes, all H removed: 1.482e+17 cm^-3
300 K hole formula: 1.464e+17 cm^-3; gain over no-H2 film 29.5
Sealed film, H paired: 44.6 % at 1000 K, 100.00 % after cooling
Pair lifetime at 1000 K 1.17e-07 s; free H part 0.555
Bulk escape time: formula 6.153e-03, operator 6.154e-03 s
Fixed Mg supply with H2: Mg 4.694e+18, V 4.366e+16 cm^-3
Fixed Mg supply, H removed: 300 K holes 9.809e+16 cm^-3
V+ energy 0.6 eV: Mg gain 3.54; holes 7.13e+14 to 7.37e+16 cm^-3
V+ energy 0.8 eV: Mg gain 4.29; holes 1.45e+16 to 2.22e+17 cm^-3
Ionic screening energy: no H2 0.027, H2 0.045 eV
First-order screened Mg: no H2 7.00e+18, H2 2.66e+19 cm^-3
Acceptor lowering 0.013 eV; holes then 2.16e+17 cm^-3
Growth hole degeneracy correction 0.24 %
V3+ path in 600 s at 1000 K (2.6 eV barrier): 7.0 nm
success
```
